# Field-oxide transistor threshold and the fixed charge that halves it: verification in Python

```python
"""Threshold of a parasitic field transistor and the oxide charge that halves it.

Result under test (p-type silicon, n+ polysilicon gate, source at body potential):
    V_T0 = phi_ms + 2 phi_F + sqrt(2 q eps_s N_A 2 phi_F) / C_ox
    Q_f  = C_ox V_T0 / 2   (positive sheet at the silicon/oxide interface)
phi_F: bulk potential, phi_ms: gate-silicon work-function difference,
N_A: acceptor density, C_ox: oxide capacitance per area, Q_f: fixed charge.
The independent road is a finite-volume Poisson solution of oxide and silicon
with holes, electrons and acceptors. Internal units are SI.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq

q, k_B, hbar, m_e = const.e, const.k, const.hbar, const.m_e
eps_ox = 3.9 * const.epsilon_0
eps_si = 11.7 * const.epsilon_0
t_ox = 400e-9
N_A = 1e23
T_room, T_hot = 300.0, 398.0
ni_room = 1e16
C_ox = eps_ox / t_ox


def gap(temp):
    """Varshni gap of silicon in eV, rough standard parameters."""
    return 1.17 - 4.73e-4 * temp**2 / (temp + 636.0)


def intrinsic(temp):
    exponent = gap(temp) / temp - gap(T_room) / T_room
    return ni_room * (temp / T_room)**1.5 * np.exp(-q * exponent / (2 * k_B))


def bulk_potential(doping, temp):
    return k_B * temp / q * np.log(doping / intrinsic(temp))


def work_difference(doping, temp):
    return -(gap(temp) / 2 + bulk_potential(doping, temp))


def threshold_formula(doping=N_A, temp=T_room, source_bias=0.0):
    """Gate-to-source threshold without oxide charge."""
    phi = bulk_potential(doping, temp)
    depletion = np.sqrt(2 * q * eps_si * doping * (2 * phi + source_bias))
    return work_difference(doping, temp) + 2 * phi + depletion / C_ox


# Grid: gate at -t_ox, interface at 0, neutral silicon at the far end.
x_ox = np.linspace(-t_ox, 0, 41)
s = np.linspace(0, 1, 701)
x_si = 500e-9 * np.sinh(6 * s) / np.sinh(6)
x = np.concatenate([x_ox, x_si[1:]])
interface = len(x_ox) - 1
h = np.diff(x)
in_silicon = np.arange(len(h)) >= interface
link = np.where(in_silicon, eps_si, eps_ox) / h
vol_si = np.zeros(len(x))
vol_ox = np.zeros(len(x))
for volume, width in ((vol_si, h * in_silicon), (vol_ox, h * ~in_silicon)):
    volume[:-1] += width / 2
    volume[1:] += width / 2
silicon_node = np.arange(len(x)) >= interface


def solve_stack(gate_body, doping=N_A, temp=T_room, source_bias=0.0,
                sheet=0.0, uniform=0.0):
    """Return surface potential and electrons per area for a gate-body voltage."""
    v_th = k_B * temp / q
    n_bulk = intrinsic(temp)**2 / doping
    fixed = uniform * vol_ox / t_ox
    fixed[interface] += sheet
    top = gate_body - work_difference(doping, temp)
    start = 0.8
    psi = start * np.clip(1 - x / 110e-9, 0, None)**2
    psi[:interface + 1] = np.linspace(top, start, interface + 1)
    psi[-1] = 0.0
    for _ in range(500):
        local = np.where(silicon_node, psi, 0.0)
        holes = doping * np.exp(-local / v_th)
        electrons = n_bulk * np.exp((local - source_bias) / v_th)
        charge = q * vol_si * (holes - electrons - doping) + fixed
        flux = link * np.diff(psi)
        residual = np.diff(flux) + charge[1:-1]
        slope = (q * vol_si * (holes + electrons) / v_th)[1:-1]
        bands = np.zeros((3, len(x) - 2))
        bands[0, 1:] = link[1:-1]
        bands[1] = -(link[:-1] + link[1:]) - slope
        bands[2, :-1] = link[1:-1]
        step = solve_banded((1, 1), bands, -residual)
        size = np.max(np.abs(step))
        inner = silicon_node[1:-1]
        step[inner] = np.clip(step[inner], -0.1, 0.1)
        psi[1:-1] += step
        if size < 1e-8:
            local = np.where(silicon_node, psi, 0.0)
            electrons = n_bulk * np.exp((local - source_bias) / v_th)
            return psi[interface], np.sum(vol_si * electrons)
    raise AssertionError("Poisson iteration did not converge")


def threshold_numeric(doping=N_A, temp=T_room, source_bias=0.0, **charges):
    target = 2 * bulk_potential(doping, temp) + source_bias

    def mismatch(gate_body):
        return solve_stack(gate_body, doping, temp, source_bias,
                           **charges)[0] - target
    return brentq(mismatch, 0.0, 60.0, xtol=1e-6) - source_bias


# Main result
v_th = k_B * T_room / q
phi_F = bulk_potential(N_A, T_room)
phi_ms = work_difference(N_A, T_room)
width = np.sqrt(2 * eps_si * 2 * phi_F / (q * N_A))
Q_d = q * N_A * width
V_T0 = threshold_formula()
Q_f = C_ox * V_T0 / 2
N_f = Q_f / q
V_half = V_T0 - Q_f / C_ox

# Poisson tests; 0.02 V allows for the finite grid
V_num = threshold_numeric()
V_num_sheet = threshold_numeric(sheet=Q_f)
V_num_uniform = threshold_numeric(uniform=2 * Q_f)
V_body = threshold_formula(source_bias=1.0)
V_num_body = threshold_numeric(source_bias=1.0)
V_low = threshold_formula(doping=N_A / 2)
V_hot = threshold_formula(temp=T_hot)
assert abs(V_num - V_T0) < 0.02
assert abs(V_num_sheet - V_num / 2) < 0.02
assert abs(V_num_uniform - V_num / 2) < 0.02
assert abs(V_num_body - V_body) < 0.02
assert abs(threshold_numeric(doping=N_A / 2) - V_low) < 0.02
assert abs(threshold_numeric(temp=T_hot) - V_hot) < 0.02

# Electron share: the hole-edge deficit predicts kT/(2 q 2phi_F) of Q_d
n_threshold = solve_stack(V_num)[1]
share = q * n_threshold / Q_d
assert abs(share / (v_th / (4 * phi_F)) - 1) < 0.1

# Subthreshold swing of the charged device, 1.5 to 2.5 V below threshold
n_upper = solve_stack(V_half - 1.5, sheet=Q_f)[1]
n_lower = solve_stack(V_half - 2.5, sheet=Q_f)[1]
swing = 1.0 / np.log10(n_upper / n_lower)
psi_mid = solve_stack(V_half - 2.0, sheet=Q_f)[0]
C_mid = np.sqrt(q * eps_si * N_A / (2 * psi_mid))
swing_formula = np.log(10) * v_th * (1 + C_mid / C_ox)
assert abs(swing / swing_formula - 1) < 0.05
psi_line, n_line = solve_stack(5.0, sheet=Q_f)

# Confinement at a (100) surface: Airy levels (asymptotic zeros), two ladders
field_si = Q_d / eps_si
gain = 1 + eps_si / width / C_ox


def confinement_ratio(temp):
    """Quantum over classical electrons per area at equal surface potential."""
    m_l, m_t = 0.916 * m_e, 0.19 * m_e
    index = np.arange(1, 6001)
    zeros = (3 * np.pi * (4 * index - 1) / 8)**(2 / 3)
    quantum = 0.0
    for valleys, m_z, m_plane in ((2, m_l, m_t), (4, m_t, np.sqrt(m_l * m_t))):
        unit = (hbar**2 / (2 * m_z))**(1 / 3) * (q * field_si)**(2 / 3)
        states = valleys * m_plane * k_B * temp / (np.pi * hbar**2)
        quantum += states * np.sum(np.exp(-unit * zeros / (k_B * temp)))
    m_dos = (m_l * m_t**2)**(1 / 3)
    N_c = 12 * (m_dos * k_B * temp / (2 * np.pi * hbar**2))**1.5
    return quantum / (N_c * k_B * temp / (q * field_si))


assert abs(confinement_ratio(10000.0) - 1) < 0.02  # classical limit
ratio_q = confinement_ratio(T_room)
shift_q = -v_th * np.log(ratio_q) * gain

# Incomplete ionization in neutral silicon (rough acceptor level and N_v).
# V_ion changes only the bulk potential and keeps the full depletion charge;
# the full charge integral makes the shift about -0.06 V.
N_v, E_acc = 3.1e25, 0.045
a = 4 * np.exp(E_acc / v_th) / N_v
p_bulk = (-1 + np.sqrt(1 + 4 * a * N_A)) / (2 * a)
phi_ion = v_th * np.log(p_bulk / ni_room)
V_ion = (-(gap(T_room) / 2 + phi_ion) + 2 * phi_ion
         + np.sqrt(4 * q * eps_si * N_A * phi_ion) / C_ox)
fermi_distance = np.log(N_v / p_bulk)

# Depletion formula for a 1e20 cm^-3 polysilicon gate. It needs band bending
# well above kT/q, which fails here: screening by the gate electrons gives
# about 10 mV, so the formula is far too low.
V_poly = Q_d**2 / (2 * q * eps_si * 1e26)


# Slowest lateral mode between gate and depletion edge
def mode(k):
    return np.tan(k * t_ox) / eps_ox + np.tan(k * width) / eps_si


k_mode = brentq(mode, (np.pi / 2 + 1e-6) / t_ox, np.pi / t_ox)
cells = 400
steps = np.r_[np.full(cells, t_ox / cells), np.full(cells, width / cells)]
perm = np.r_[np.full(cells, eps_ox), np.full(cells, eps_si)]
stiff = perm / steps
mass = (perm[:-1] * steps[:-1] + perm[1:] * steps[1:]) / 2
diagonal = (stiff[:-1] + stiff[1:]) / mass
off = -stiff[1:-1] / np.sqrt(mass[:-1] * mass[1:])
lowest = eigh_tridiagonal(diagonal, off, select='i', select_range=(0, 0))[0][0]
assert abs(np.sqrt(lowest) / k_mode - 1) < 1e-3
spacing, V_drain = 2e-6, 5.0
edge_source = gap(T_room) / 2 - phi_F
edge_drain = edge_source + V_drain
disturb = 2 * np.sqrt(edge_source * edge_drain) * np.exp(-k_mode * spacing / 2)
shift_drain = gain * disturb

# Oxide field and triangular-barrier tunnelling (3.1 eV, mass 0.42)
field_ox = Q_d / eps_ox
field_ox_half = (Q_d - Q_f) / eps_ox
barrier = 3.1 * q
wkb = 4 * np.sqrt(2 * 0.42 * m_e) * barrier**1.5 / (3 * hbar * q * field_ox)


def show(label, value, unit, style=".3f"):
    print(f"{label}: {value:{style}} {unit}".rstrip())


show("Oxide thickness", t_ox * 1e9, "nm", ".0f")
show("Acceptor density", N_A * 1e-6, "cm^-3", ".1e")
show("Temperature", T_room, "K", ".0f")
show("Intrinsic density (input)", ni_room * 1e-6, "cm^-3", ".1e")
show("Relative permittivity, oxide", eps_ox / const.epsilon_0, "", ".1f")
show("Relative permittivity, silicon", eps_si / const.epsilon_0, "", ".1f")
show("Thermal voltage", v_th, "V", ".5f")
show("Silicon gap", gap(T_room), "eV", ".4f")
show("Bulk potential phi_F", phi_F, "V", ".4f")
show("Surface potential 2 phi_F", 2 * phi_F, "V", ".4f")
show("Work-function difference phi_ms", phi_ms, "V", ".4f")
show("Oxide capacitance", C_ox * 1e5, "nF/cm2")
show("Depletion width", width * 1e9, "nm", ".1f")
show("Depletion charge", Q_d * 100, "uC/cm2", ".4f")
show("Depletion charge / q", Q_d / q * 1e-4, "cm^-2", ".3e")
show("Oxide voltage at threshold", Q_d / C_ox, "V")
show("Threshold, formula", V_T0, "V")
show("Threshold, Poisson", V_num, "V")
show("Fixed charge that halves it", Q_f * 100, "uC/cm2", ".4f")
show("Fixed charge number N_f", N_f * 1e-4, "cm^-2", ".3e")
show("Halved threshold, formula", V_half, "V")
show("Halved threshold, Poisson sheet", V_num_sheet, "V")
show("Poisson, uniform charge 2 N_f", V_num_uniform, "V")
show("Electron share of Q_d at threshold", share * 100, "%", ".2f")
show("Threshold at 1 V source bias, formula", V_body, "V")
show("Threshold at 1 V source bias, Poisson", V_num_body, "V")
show("Swing below halved threshold, Poisson", swing, "V/decade")
show("Swing, formula", swing_formula, "V/decade")
show("Electrons at threshold", n_threshold * 1e-4, "cm^-2", ".2e")
show("Electrons, charged oxide, 5 V line", n_line * 1e-4, "cm^-2", ".2e")
show("Surface potential, same case", psi_line, "V")
show("Decades below threshold density", np.log10(n_threshold / n_line), "", ".2f")
show("Threshold at half doping", V_low, "V")
show("Half doping with same N_f", V_low - Q_f / C_ox, "V")
show("Hot temperature", T_hot, "K", ".0f")
show("Threshold when hot", V_hot, "V")
show("Hot threshold with same N_f", V_hot - Q_f / C_ox, "V")
show("Gate volts per surface volt", gain, "", ".2f")
show("Quantum/classical electron ratio", ratio_q, "")
show("Confinement shift of threshold", shift_q, "V")
show("Ionized acceptors in neutral bulk", p_bulk / N_A * 100, "%", ".1f")
show("Ionization shift, bulk potential only", V_ion - V_T0, "V")
show("Fermi level above valence edge", fermi_distance, "kT", ".2f")
show("Polysilicon drop, depletion formula (far too low)", V_poly * 1e3, "mV", ".2f")
show("Lateral decay length", 1e9 / k_mode, "nm", ".1f")
show("Assumed junction spacing", spacing * 1e6, "um", ".1f")
show("Assumed drain bias", V_drain, "V", ".1f")
show("Drain lowering, rough", shift_drain * 1e3, "mV", ".1f")
show("Silicon surface field", field_si * 1e-8, "MV/cm")
show("Oxide field, no fixed charge", field_ox * 1e-8, "MV/cm")
show("Oxide field, with N_f", field_ox_half * 1e-8, "MV/cm")
show("Oxide field / rough 10 MV/cm breakdown", field_ox / 1e9, "")
show("log10 tunnelling probability at band edge", -wkb / np.log(10), "", ".0f")
print("checks complete")
```

Running it gives:

```
Oxide thickness: 400 nm
Acceptor density: 1.0e+17 cm^-3
Temperature: 300 K
Intrinsic density (input): 1.0e+10 cm^-3
Relative permittivity, oxide: 3.9
Relative permittivity, silicon: 11.7
Thermal voltage: 0.02585 V
Silicon gap: 1.1245 eV
Bulk potential phi_F: 0.4167 V
Surface potential 2 phi_F: 0.8334 V
Work-function difference phi_ms: -0.9789 V
Oxide capacitance: 8.633 nF/cm2
Depletion width: 103.8 nm
Depletion charge: 0.1663 uC/cm2
Depletion charge / q: 1.038e+12 cm^-2
Oxide voltage at threshold: 19.267 V
Threshold, formula: 19.121 V
Threshold, Poisson: 19.121 V
Fixed charge that halves it: 0.0825 uC/cm2
Fixed charge number N_f: 5.151e+11 cm^-2
Halved threshold, formula: 9.560 V
Halved threshold, Poisson sheet: 9.561 V
Poisson, uniform charge 2 N_f: 9.561 V
Electron share of Q_d at threshold: 1.59 %
Threshold at 1 V source bias, formula: 28.431 V
Threshold at 1 V source bias, Poisson: 28.431 V
Swing below halved threshold, Poisson: 0.846 V/decade
Swing, formula: 0.808 V/decade
Electrons at threshold: 1.65e+10 cm^-2
Electrons, charged oxide, 5 V line: 1.80e+05 cm^-2
Surface potential, same case: 0.532 V
Decades below threshold density: 4.96
Threshold at half doping: 13.164 V
Half doping with same N_f: 3.603 V
Hot temperature: 398 K
Threshold when hot: 17.224 V
Hot threshold with same N_f: 7.664 V
Gate volts per surface volt: 12.56
Quantum/classical electron ratio: 0.328
Confinement shift of threshold: 0.362 V
Ionized acceptors in neutral bulk: 93.6 %
Ionization shift, bulk potential only: -0.042 V
Fermi level above valence edge: 5.80 kT
Polysilicon drop, depletion formula (far too low): 0.83 mV
Lateral decay length: 140.5 nm
Assumed junction spacing: 2.0 um
Assumed drain bias: 5.0 V
Drain lowering, rough: 17.6 mV
Silicon surface field: 0.161 MV/cm
Oxide field, no fixed charge: 0.482 MV/cm
Oxide field, with N_f: 0.243 MV/cm
Oxide field / rough 10 MV/cm breakdown: 0.048
log10 tunnelling probability at band edge: -218
checks complete
```
